# Size and sign of the pressure step at the endpoint of a chamber clean

## Question

A chamber is cleaned with atomic fluorine at fixed volumetric pumping speed $S$ and fixed gas temperature $T$. At the endpoint the film is used up and its reaction with fluorine stops.

(a) Set up the particle balances and find the steady composition of the gas.

(b) Derive the change of steady pressure at the endpoint.

(c) Determine its sign.

(d) Find the pressure as a function of time after an abrupt endpoint.

(e) Extend the result to a cleaned wall that recombines fluorine at a different rate.

(f) Specialise to a film of SiO₂ that is converted to SiF₄ and O₂.

(g) Evaluate the step for a model chamber with this film.

## Premises and conventions

**P1. Gas.** The chamber has volume $V$ and contains a well-mixed ideal gas at a uniform, constant temperature $T$. With $n_i$ the number density of species $i$ and $n=\sum_i n_i$, the pressure is $p=nk_BT$. A free atom counts as one particle, as does a molecule.

**P2. Pump.** Species $i$ is removed at the rate $Sn_i$. The speed $S$ refers to the gas in the chamber, is the same for all species, and depends on neither pressure nor time.

**P3. Feed.** Fluorine enters as $G$ atoms per second. Gas that takes no part in any reaction enters as $J$ particles per second. Both rates are constant.

**P4. Film reaction.** The film consumes F atoms at the rate $K_en_{\mathrm F}$, where the coefficient $K_e$ is a volume per unit time. One formula unit of the solid takes up $\nu$ atoms and releases $\mu$ gas particles. The number of product particles per F atom consumed is therefore

$$b=\frac{\mu}{\nu}.$$

The products do not react further and do not redeposit. Molecular F₂ does not attack the film.

**P5. Recombination.** The walls remove F atoms at the rate $K_wn_{\mathrm F}$ and return one F₂ molecule for every two atoms. The walls store no fluorine, F₂ does not dissociate, and there is no recombination in the gas. The coefficient $K_w$ is the same before and after the endpoint, except where a change is stated.

**P6. Endpoint.** For $t<0$ the coefficient $K_e$ is a positive constant and the gas is in a steady state. For $t>0$ it is zero.

The subscripts $-$ and $+$ mark the steady states before and after the endpoint. The step is defined as

$$\Delta p=p_+-p_-,$$

so a positive step is a rise of pressure when the film is gone.

## (a) Balances and steady composition

**Step 1. One balance for each species.** The number of particles of species $i$ in the chamber is $Vn_i$. Its rate of change is the supply minus the losses. Let $n_P$ be the summed density of all products and $n_I$ the density of the inert gas. Premises P2 to P5 give

$$V\frac{dn_{\mathrm F}}{dt}=G-(S+K_w+K_e)\,n_{\mathrm F},\tag{1}$$

$$V\frac{dn_{\mathrm{F_2}}}{dt}=\tfrac12K_wn_{\mathrm F}-Sn_{\mathrm{F_2}},\tag{2}$$

$$V\frac{dn_P}{dt}=bK_en_{\mathrm F}-Sn_P,\tag{3}$$

$$V\frac{dn_I}{dt}=J-Sn_I.\tag{4}$$

Equation (1) contains no other density and relaxes at the positive rate $(S+K_w+K_e)/V$. Once $n_{\mathrm F}$ has settled, each of the other three relaxes at the positive rate $S/V$. For constant coefficients the gas therefore approaches a single steady state from any initial composition.

**Step 2. The consumed fraction.** Setting the left side of (1) to zero gives

$$n_{\mathrm F,-}=\frac{G}{S+K_w+K_e}.$$

The fraction $U$ of the supplied atoms that the film consumes before the endpoint is the consumption rate divided by the supply:

$$U=\frac{K_en_{\mathrm F,-}}{G}=\frac{K_e}{S+K_w+K_e}.\tag{5}$$

**Step 3. The recombined fraction.** The remaining $G(1-U)$ atoms per second are called unreacted, meaning that the film has not consumed them. They either recombine, at the rate $K_wn_{\mathrm F}$, or are pumped as atoms, at the rate $Sn_{\mathrm F}$. The fraction of the unreacted atoms that recombines is

$$r=\frac{K_wn_{\mathrm F}}{(S+K_w)\,n_{\mathrm F}}=\frac{K_w}{S+K_w}.\tag{6}$$

The atom density cancels because both losses are of first order in it, and $K_e$ does not appear. Hence $r$ has the same value before and after the endpoint. Full recombination, $r=1$, denotes the limit $K_w/S\to\infty$.

**Step 4. The steady densities.** Definitions (5) and (6) divide the supply into three streams. The film takes $GU$ atoms per second, recombination takes $G(1-U)r$, and the pump takes $G(1-U)(1-r)$ as free atoms. The three add up to $G$, as conservation of fluorine requires. Inserting these streams into (1) to (4), with the time derivatives set to zero, gives

$$n_{\mathrm F,-}=\frac GS(1-U)(1-r),\qquad n_{\mathrm{F_2},-}=\frac GS(1-U)\,\frac r2,$$

$$n_{P,-}=\frac GS\,bU,\qquad n_{I,-}=\frac JS.\tag{7}$$

After the endpoint $K_e=0$. The densities follow from (7) on replacing $U$ by zero and keeping $r$:

$$n_{\mathrm F,+}=\frac GS(1-r),\qquad n_{\mathrm{F_2},+}=\frac GS\,\frac r2,\qquad n_{P,+}=0,\qquad n_{I,+}=\frac JS.\tag{8}$$

## (b) The pressure step

**Step 5. Particles per unreacted atom.** An unreacted atom leaves as one particle with probability $1-r$, and as half of an F₂ molecule with probability $r$. Its mean contribution to the particle count is

$$(1-r)+\frac r2=1-\frac r2.$$

**Step 6. The two pressures.** By P1 the pressure is $k_BT$ times the sum of the densities. The sums of (7) and of (8) give

$$p_-=\frac{k_BT}{S}\left[J+G(1-U)\left(1-\frac r2\right)+GUb\right],\tag{9}$$

$$p_+=\frac{k_BT}{S}\left[J+G\left(1-\frac r2\right)\right].\tag{10}$$

**Step 7. Subtraction.** The inert flow $J$ cancels. The terms in $1-r/2$ differ by the factor $G-G(1-U)=GU$, and the product term appears in (9) alone. Therefore

$$\boxed{\;\Delta p=\frac{k_BT}{S}\,GU\left(1-\frac r2-b\right).\;}\tag{11}$$

The factor $k_BTG/S$ is an energy divided by a volume and so has the dimension of pressure; $U$, $r$ and $b$ are pure numbers.

Each factor has a meaning that follows from the count. The endpoint redirects $GU$ atoms per second. Before it, each of them yields $b$ particles of product. After it, each yields $1-r/2$ particles of fluorine. The factor $k_BT/S$ converts the resulting change of particle flow into a change of pressure.

Equation (11) holds under P1 to P6. The rate laws enter (9) and (10) through the values of $U$ and $r$ alone. The same equation therefore holds for other rate laws, provided that both states are steady, the stoichiometry is unchanged, and $r$ is equal in the two states.

**Step 8. The relative step.** Dividing (11) by (9) removes the factor $k_BT/S$:

$$\frac{\Delta p}{p_-}=\frac{U\,(1-r/2-b)}{J/G+(1-U)(1-r/2)+bU}.\tag{12}$$

At fixed $G$, $S$, $T$, $U$ and $r$, adding inert gas leaves $\Delta p$ unchanged and reduces the magnitude of the relative step.

## (c) The sign

**Step 9. The criterion.** The prefactor $k_BTGU/S$ is positive. The pressure therefore rises at the endpoint if and only if

$$b<1-\frac r2.\tag{13}$$

As $r$ goes from 0 to 1, the right side falls from 1 to $1/2$. Four cases result.

- For $b<1/2$ the pressure rises at every value of $r$.
- For $b=1/2$ it rises when $r<1$, and the step vanishes at $r=1$.
- For $1/2<b<1$ the step changes sign at $r_0=2(1-b)$. The pressure rises for $r<r_0$ and falls for $r>r_0$.
- For $b\ge1$ the pressure falls, except at $b=1$, $r=0$, where the step is zero.

**Step 10. Application to given stoichiometries.** Each reaction in the table is an assumed overall reaction in the sense of P4. The solid is not counted in $\mu$, since it contributes nothing to the gas density.

| Assumed reaction | $\nu$ | $\mu$ | $b$ | $1-r/2-b$ | Sign of the step |
|---|---|---|---|---|---|
| Si + 4 F → SiF₄ | 4 | 1 | $1/4$ | $(3-2r)/4$ | positive |
| Si₃N₄ + 12 F → 3 SiF₄ + 2 N₂ | 12 | 5 | $5/12$ | $(7-6r)/12$ | positive |
| SiO₂ + 4 F → SiF₄ + O₂ | 4 | 2 | $1/2$ | $(1-r)/2$ | positive, zero at $r=1$ |
| SiO₂ + 4 F → SiF₄ + 2 O | 4 | 3 | $3/4$ | $(1-2r)/4$ | negative for $r>1/2$ |

The last two rows describe the same solid and the same consumption of fluorine. The form in which the oxygen leaves is thus part of the premise that fixes the sign.

## (d) Time course after the endpoint

**Step 11. Decoupling.** For $t>0$ put $K_e=0$ and introduce $m=n_{\mathrm F}+2n_{\mathrm{F_2}}$, the density of fluorine atoms present as F or F₂. Adding twice (2) to (1) cancels the recombination terms. The equations become

$$V\frac{dm}{dt}=G-Sm,\qquad V\frac{dn_{\mathrm F}}{dt}=G-(S+K_w)\,n_{\mathrm F},\qquad V\frac{dn_P}{dt}=-Sn_P.$$

They contain two time constants,

$$\tau=\frac VS,\qquad \tau_F=\frac{V}{S+K_w}=(1-r)\,\tau,\tag{14}$$

where the last equality follows from (6).

**Step 12. Integration.** The densities are continuous at $t=0$ because all rates are finite. Their initial values are those of (7), which give $m(0)=G(1-U)/S$. Each variable relaxes exponentially to its value from (8):

$$m=\frac GS\left(1-Ue^{-t/\tau}\right),\qquad n_{\mathrm F}=\frac GS(1-r)\left(1-Ue^{-t/\tau_F}\right),\qquad n_P=\frac GS\,bU\,e^{-t/\tau}.$$

The inert density stays at $J/S$.

**Step 13. The pressure.** Since $n_{\mathrm{F_2}}=(m-n_{\mathrm F})/2$, the total density is $n=\tfrac12(m+n_{\mathrm F})+n_P+n_I$. Subtracting its value at $t=0$ and multiplying by $k_BT$ gives

$$p(t)-p_-=\frac{k_BT}{S}\,GU\left[\left(\frac12-b\right)\left(1-e^{-t/\tau}\right)+\frac{1-r}{2}\left(1-e^{-t/\tau_F}\right)\right].\tag{15}$$

For $t\to\infty$ the bracket tends to $1-r/2-b$, which recovers (11). Differentiating (15) and using $(1-r)/\tau_F=1/\tau$ gives the initial slope

$$\left.\frac{dp}{dt}\right|_{t\to0^+}=\frac{k_BT}{V}\,GU\,(1-b).\tag{16}$$

For $b<1$ this slope is positive. When $1/2<b<1$ and $r_0<r<1$, the pressure therefore first rises and then falls below its starting value.

## (e) A change of recombination at the endpoint

**Step 14. Unequal recombined fractions.** Let the wall coefficient change from $K_w$ to $K_w'$ when the film disappears. By (6) the recombined fraction becomes $r'=K_w'/(S+K_w')$. Equation (9) is unchanged, and in (10) $r$ is replaced by $r'$. Writing $1-r'/2=(1-r/2)-(r'-r)/2$ and subtracting as in Step 7 gives

$$\Delta p=\frac{k_BT}{S}\,G\left[U\left(1-\frac r2-b\right)-\frac{r'-r}{2}\right].\tag{17}$$

The second term carries no factor $U$, because the new wall acts on the whole fluorine supply. An increase of recombination lowers the step, and $r'=r$ restores (11).

## (f) Silicon dioxide

**Step 15. The step for $b=1/2$.** Take the reaction

$$\mathrm{SiO_2(s)+4\,F\longrightarrow SiF_4+O_2}.$$

Four atoms yield two molecules, so $b=1/2$. Equation (11), with $1-r=S/(S+K_w)$ from (6), becomes

$$\boxed{\;\Delta p=\frac{k_BT}{2S}\,GU\,(1-r)=\frac{k_BT\,GU}{2\,(S+K_w)}.\;}\tag{18}$$

At given $G$, $U$, $S$ and $T$ the step falls linearly with $r$, from $k_BTGU/(2S)$ at $r=0$ to zero at $r=1$.

The zero does not require the etching to stop. By (5), the choice $K_e=U(S+K_w)/(1-U)$ holds $U$ at any chosen value between 0 and 1 while $K_w$ grows without bound, and (18) still tends to zero. In this limit four atoms leave as one SiF₄ and one O₂ before the endpoint, and as two F₂ after it. The composition changes, but the particle count is two in both states.

**Step 16. The pressure follows the free atoms.** Define $z=n-n_{\mathrm F}/2$. Adding (1) to (4) and subtracting half of (1) gives

$$V\frac{dz}{dt}=J+\frac G2-Sz+\left(b-\frac12\right)K_en_{\mathrm F}.$$

For $b=1/2$ neither $K_e$ nor $K_w$ remains in this equation. Starting from the steady state, $z$ then keeps the value $(J+G/2)/S$, however the two coefficients vary in time. With the partial pressure of atoms $p_{\mathrm F}=n_{\mathrm F}k_BT$,

$$p=\frac{k_BT}{S}\left(J+\frac G2\right)+\frac12\,p_{\mathrm F}.\tag{19}$$

The change of total pressure is thus half the change of $p_{\mathrm F}$, for a gradual endpoint as well as for an abrupt one.

**Step 17. Response time and reversal.** For $b=1/2$ the first term in the bracket of (15) vanishes, and the abrupt endpoint gives a single exponential:

$$p(t)-p_-=\Delta p\left(1-e^{-t/\tau_F}\right).\tag{20}$$

Nine tenths of the step are reached when $e^{-t/\tau_F}=1/10$, that is, at $t=\tau_F\ln10$.

If the wall coefficient changes as in part (e), the atom density goes from $G/(S+K_w+K_e)$ to $G/(S+K_w')$. By (19) the step is then negative if and only if

$$K_w'>K_w+K_e,\qquad\text{equivalently}\qquad r'>r+U(1-r).\tag{21}$$

The second form also follows from (17) with $b=1/2$.

## (g) Numerical illustration

Consider a model chamber with an SiO₂ film that reacts as in Step 15. All values in the following table are assumed parameters, and the results belong to this model.

| Assumed parameter | Value |
|---|---|
| Gas temperature $T$ | 400 K |
| Volume $V$ | 0.03 m³ |
| Pumping speed $S$ | 0.06 m³/s |
| Fluorine supply $G$ | 1.2 × 10²¹ atoms per second |
| Inert flow $J$ | 1.0 × 10²¹ particles per second |
| Film coefficient $K_e$ | 0.12 m³/s |
| Wall coefficient $K_w$ | 0.02 m³/s |

Equations (5) and (6) give $U$ = 0.600 and $r$ = 0.250. The pressure scale is $k_BTG/S$ = 110.45 Pa. Each redirected atom adds $(1-r)/2$ = 0.375 particles to the outflow.

Multiplying (7) and (8) by $k_BT$ gives the partial pressures. The product density is shared equally between SiF₄ and O₂.

| Species | Before the endpoint (Pa) | After the endpoint (Pa) |
|---|---|---|
| F | 33.14 | 82.84 |
| F₂ | 5.52 | 13.81 |
| SiF₄ | 16.57 | 0 |
| O₂ | 16.57 | 0 |
| Inert gas | 92.04 | 92.04 |
| Total | 163.84 | 188.69 |

Equation (18) gives a rise of

**$\Delta p$ = 24.85 Pa,**

which equals the difference of the two totals. It is also half the increase of the atomic partial pressure, 49.70 Pa, as (19) requires. By (12) the step is 15.2 % of the pressure before the endpoint.

Equation (14) gives $\tau$ = 0.500 s and $\tau_F$ = 0.375 s. By (20) the pressure completes nine tenths of its rise 0.863 s after the endpoint. By (21) the rise would turn into a fall if the cleaned wall had a coefficient $K_w'$ above 0.140 m³/s, which corresponds to a recombined fraction $r'$ above 0.700.